# Pressure Dependence of the Parabolic Constant: Molecular and Dissociative Dissolution

Iron containing 0.5 atomic percent titanium is held at 1100 K in nitrogen, and the nitrogen that enters is bound as TiN. In the model treated here, one hour at 760 Torr gives a nitrided zone about 174 µm deep when nitrogen dissociates readily at the surface. Lowering the pressure a hundredfold, with time and temperature fixed, still leaves a zone about 55 µm deep if the gas surface stays in equilibrium. A hypothetical gas that dissolved as whole molecules, and matched the first depth, would reach 17 µm at the lower pressure. The difference comes from the number of dissolved particles that one gas molecule supplies.

## Dissolution in equilibrium with the gas

Let $m$ be the number of oxidant atoms in one dissolved particle: $m=2$ for an intact diatomic molecule, $m=1$ for a separate atom. "Oxidant" here includes nitrogen. The algebra is in atomic units with the temperature $T$ expressed as an energy, so Boltzmann's constant does not appear.

Consider a closed box with $G$ molecules of ideal gas and $n$ particles dissolved on $M$ equivalent sites of a solid. Each dissolved particle has free energy $\epsilon$, and particles do not interact except that no two share a site. One gas molecule has $q$ thermally weighted states, with $q$ proportional to the gas volume $V$. The statistical weight is

$$W=\frac{M!}{n!\,(M-n)!}\,e^{-n\epsilon/T}\,\frac{q^{G}}{G!},\qquad G=G_0-\frac{m}{2}n. \tag{1}$$

The second relation conserves atoms: dissolving one particle removes $m/2$ of a gas molecule. For large numbers $\ln n!\simeq n\ln n-n$, whose derivative is $\ln n$. The most probable $n$ therefore satisfies

$$\frac{d\ln W}{dn}=\ln\frac{M-n}{n}-\frac{\epsilon}{T}-\frac m2\ln\frac{q}{G}=0 . \tag{2}$$

With the site filling $\theta=n/M$, exponentiation gives

$$\frac{\theta}{1-\theta}=e^{-\epsilon/T}\left(\frac{G}{q}\right)^{m/2}. \tag{3}$$

Since $p=GT/V$ and $q\propto V$, the ratio $G/q$ is proportional to $p$ at fixed temperature. For $\theta\ll1$ the equilibrium concentration of dissolved particles is then

$$C^*=Hp\quad(m=2),\qquad C^*=S\,p^{1/2}\quad(m=1), \tag{4}$$

where $H$ and $S$ depend on temperature. These are Henry's and Sieverts' laws. In terms of chemical potentials, (2) says $\mu_{\rm gas}=\mu_{\rm mol}$ in the first case and $\mu_{\rm gas}=2\mu_{\rm atom}$ in the second. The factor 2 is the origin of the square root.

Site filling weakens the dependence. The logarithm of (3) has the differential $d\theta/[\theta(1-\theta)]=(m/2)\,d\ln p$, so

$$\frac{d\ln\theta}{d\ln p}=\frac m2(1-\theta). \tag{5}$$

Equation (4) also assumes neutral particles. If each dissolved atom captures $z$ electrons and leaves $z$ holes, mass action gives $C\,h^z\propto p^{1/2}$. When these holes alone balance the charge, $h=zC$ and $C\propto p^{1/[2(z+1)]}$. Such cases are excluded below.

## The growth law

A layer of thickness $X$ lies between the gas surface at $x=0$ and a sharp reaction front at $x=X$. Let $D$ be the diffusivity of the dissolved species, $C_i$ its concentration at the front, $k$ the rate constant of a first-order front reaction, and $N$ the number of oxidant atoms bound per volume of new layer. $D$, $k$ and $N$ are taken to be independent of pressure.

If the dissolved content is small compared with $N$, the profile adjusts quickly compared with the growth, and the particle flux $J$ is the same across the layer:

$$J=\frac{D(C^*-C_i)}{X}=kC_i . \tag{6}$$

Multiplying the second equality by $X/D$ gives $C^*-C_i=(kX/D)C_i$, hence

$$C_i=\frac{C^*}{1+kX/D},\qquad J=kC_i=\frac{DC^*}{X+D/k}. \tag{7}$$

Each particle delivers $m$ atoms, and a new slice of thickness $dX$ needs $N\,dX$ atoms per area. Thus $N\,dX/dt=mJ$, or

$$\left(X+\frac Dk\right)\frac{dX}{dt}=\frac{mDC^*}{N}. \tag{8}$$

Integrating from $X=0$ at $t=0$ and multiplying by 2 gives the linear-parabolic law

$$X^2+AX=Bt,\qquad A=\frac{2D}{k},\qquad B=\frac{2mDC^*}{N}. \tag{9}$$

Inserting (4),

$$B=\frac{4DH}{N}\,p\quad\text{(molecules)},\qquad B=\frac{2DS}{N}\,p^{1/2}\quad\text{(atoms)}. \tag{10}$$

One factor of 2 comes from integrating $X\,dX$; the other, in the molecular case, counts the two atoms per molecule. The symbol $D$ refers to a different species in each expression.

For $X\ll A$ the layer grows linearly, $X\simeq(B/A)t$, with $B/A=mkC^*/N$. This linear constant has the same pressure exponent as $B$, provided the gas surface is in equilibrium and the front reaction is first order.

The steady-flux assumption was tested by solving the time-dependent diffusion equation with a moving front. At the lower of two pressures $C^*/N$ was $10^{-4}$, and the pressure was then quadrupled. The growth rates at equal thickness gave an exponent of 0.9999 for molecules and 0.5000 for atoms, both at $X=0.5\,D/k$ and at $X=10^4D/k$.

Equation (6) also assumes that the reaction product leaves no oxidant at the front. If the product is in equilibrium with a concentration $C_d$, the front reaction becomes $k(C_i-C_d)$, and the same elimination replaces $C^*$ by $C^*-C_d$. For atoms, writing $C_d=Sp_d^{1/2}$,

$$B=\frac{2DS}{N}\left(p^{1/2}-p_d^{1/2}\right),\qquad \frac{d\ln B}{d\ln p}=\frac{1/2}{1-(p_d/p)^{1/2}}. \tag{11}$$

The exponent exceeds one half near the decomposition pressure $p_d$, below which the layer does not grow.

## When dissociation at the surface is slow

Equilibrium at the gas surface requires molecules to split fast enough to supply the layer. Let $J_{\max}$ be the rate, in atoms per area and time, at which arriving molecules dissociate. If a fraction $\alpha$ of impacts succeeds, kinetic theory gives

$$J_{\max}=\frac{2\alpha p}{\sqrt{2\pi m_gT}}, \tag{12}$$

with $m_g$ the molecular mass. The reverse process needs two atoms to meet. At low coverage, with surface atoms in equilibrium with those just beneath, its rate is proportional to $C_s^2$, where $C_s$ is the actual dissolved concentration at the surface. The two rates must cancel at $C_s=C^*$, which fixes the coefficient:

$$J=J_{\max}\left[1-\left(\frac{C_s}{C^*}\right)^2\right]. \tag{13}$$

By (7), with $C_s$ in place of $C^*$, the layer carries $J=DC_s/Y$, where $Y=X+D/k$. Define $u=C_s/C^*$ and the length $\ell=DC^*/J_{\max}$. Equating the fluxes and dividing by $J_{\max}$ gives

$$1-u^2=\frac{\ell}{Y}u,\qquad u=\frac{-\ell+\sqrt{\ell^2+4Y^2}}{2Y}=\frac{2Y}{\ell+\sqrt{\ell^2+4Y^2}}. \tag{14}$$

The positive root is taken because $u$ is a concentration ratio; the last form follows on multiplying above and below by $\ell+\sqrt{\ell^2+4Y^2}$. Since $m=1$, the growth rate is $J/N=DC^*u/(NY)$, or

$$\frac{dX}{dt}=\frac{B}{\ell+\sqrt{\ell^2+4Y^2}},\qquad B=\frac{2DC^*}{N}. \tag{15}$$

For $Y\ll\ell$ the denominator is $2\ell$ and the rate is $B/(2\ell)=J_{\max}/N$, which is proportional to $p$ if $\alpha$ does not depend on pressure. Atoms are then the diffusing species, yet growth is linear in pressure. For $Y\gg\ell$ the square root is $2Y$ to leading order, and

$$(2X+A+\ell)\frac{dX}{dt}\simeq B. \tag{16}$$

In the growth rate of a layer this thick, slow dissociation adds $\ell$ to $A$ and leaves $B$ unchanged. As the layer thickens, the flux it demands falls, so the surface approaches equilibrium even if dissociation is slow.

The moving-front calculation was repeated with $\ell=100\,D/k$ at the lower pressure. Quadrupling the pressure gave an exponent of 0.9995 at $X=0.5\,D/k$ and 0.5018 at $X=10^4D/k$. The excess over one half follows from (16): $\ell\propto p^{-1/2}$ falls from 100 to 50 in units of $D/k$, and $\ln(20102/20052)/\ln4=0.0018$.

## Molecules and atoms moving together

Suppose both species diffuse, with diffusivities $D_m$ and $D_a$, and molecules dissociate inside the layer at a net rate $R$ per volume. In the steady state

$$D_mC_m''=R,\qquad D_aC_a''=-2R, \tag{17}$$

where primes denote derivatives in $x$. Twice the first equation plus the second removes $R$:

$$\Phi''=0,\qquad \Phi=2D_mC_m+D_aC_a. \tag{18}$$

Thus $\Phi$ is linear in $x$, and $-\Phi'$ is the total flux of atoms, bound or free. If both species are in equilibrium with the gas at $x=0$ and vanish at the front, this flux is $\Phi(0)/X$. Then $N\,dX/dt=\Phi(0)/X$, and integration gives $X^2=Bt$ with

$$B=\frac2N\left(2D_mHp+D_aSp^{1/2}\right), \tag{19}$$

whatever the internal exchange rate. The two terms are equal at the pressure $p_\times=[D_aS/(2D_mH)]^2$. With $r=(p/p_\times)^{1/2}$, equation (19) reads $B\propto p^{1/2}(1+r)$, and since $d\ln r/d\ln p=1/2$,

$$\frac{d\ln B}{d\ln p}=\frac12+\frac{r}{2(1+r)}=\frac{1/2+r}{1+r}. \tag{20}$$

The exponent is 0.545, 0.750 and 0.955 at $p/p_\times=0.01$, 1 and 100. A numerical solution of (17) reproduced these values for $D_m=D_a=S=X=1$, $H=1/2$ and $R=20(C_m-C_a^2/2)$. At $p=p_\times$ atoms carried 36% of the flux at the surface and 70% at the front, whereas without exchange the share would be one half throughout. Molecules dissociate on their way inward, but the total flux does not change.

An exponent between one half and one can therefore arise from two-species transport or from slow dissociation. When both species vanish at the front, as (19) assumes, thickness separates the two. In the parabolic regime (20) does not depend on $X$, while the exponent of the growth rate (15) falls toward one half as the layer thickens. An exponent that does not change with thickness is still no proof of two-species transport: for atoms alone, (11) also gives a value between one half and one when $p>4p_d$. Nor does a falling exponent prove slow dissociation: if the front consumes molecules quickly but atoms at a finite rate, the two-species exponent also falls with thickness toward (20), which is close to one half when $p\ll p_\times$.

## Nitrogen stored in solution

The dissolved content neglected in (6) can be restored for atoms when the front reaction is fast. The equations are $\partial C/\partial t=D\,\partial^2C/\partial x^2$, with $C(0)=C^*$, $C(X)=0$ and $N\,dX/dt=-D\,\partial C/\partial x$ at $x=X$. Setting $X=2g\sqrt{Dt}$, with constant $g$, the profile that satisfies the diffusion equation and both boundary values is

$$C=C^*\left[1-\frac{\operatorname{erf}(x/2\sqrt{Dt})}{\operatorname{erf}g}\right]. \tag{21}$$

Its slope at the front is $-C^*e^{-g^2}/(\sqrt{\pi Dt}\,\operatorname{erf}g)$, and $dX/dt=g\sqrt{D/t}$. The front condition becomes

$$\sqrt\pi\,g\,e^{g^2}\operatorname{erf}g=\rho,\qquad \rho=\frac{C^*}{N}. \tag{22}$$

For small $g$, $\operatorname{erf}g\simeq(2/\sqrt\pi)(g-g^3/3)$ and $e^{g^2}\simeq1+g^2$, so the left side is $2g^2(1+2g^2/3)$. To lowest order $g^2=\rho/2$; using this in the bracket gives $2g^2\simeq\rho(1-\rho/3)$. Since $X^2=4g^2Dt$,

$$B=4g^2D\simeq\frac{2DC^*}{N}\left(1-\frac{\rho}{3}\right). \tag{23}$$

Some of the entering nitrogen stays in solution behind the advancing front, which lowers $B$ slightly.

## Nitridation of iron containing titanium

At 1100 K pure iron is body-centred cubic, and nitrogen dissolves in it as atoms. The layer is the zone of iron containing TiN precipitates, and nitrogen diffuses through the iron between them. Rough typical values are $D=140$ µm²/s and $1.5\times10^{-4}$ dissolved nitrogen atoms per iron atom at 760 Torr. Titanium amounts to $5\times10^{-3}$ per iron atom and binds one nitrogen atom each. The iron density cancels in $C^*/N$, so

$$B=2(140)\,\frac{1.5\times10^{-4}}{5\times10^{-3}}=8.4\ \text{µm}^2/\text{s}, \tag{24}$$

or $8.4\times10^{-8}$ cm²/s. The front reaction is taken as fast, so $A=0$, and after 3600 s $X=\sqrt{8.4\times3600}=174$ µm. At 7.6 Torr the solubility falls tenfold, $B=0.84$ µm²/s and $X=55$ µm. For the hypothetical molecular path $B$ falls a hundredfold and $X$ tenfold.

The dissociation probability is an illustrative assumption, $\alpha=10^{-6}$; on a real iron surface it may be smaller by more than an order of magnitude. A lattice constant of 0.29 nm gives $2/(0.29)^3=82$ iron atoms per nm³, or $8.2\times10^{10}$ per µm³. At 760 Torr, therefore, $DC^*=1.72\times10^9$ µm⁻¹s⁻¹. Equation (12) gives $J_{\max}=3.04\times10^9$ µm⁻²s⁻¹, so $\ell=0.57$ µm. At 7.6 Torr $\ell$ is ten times longer, 5.7 µm. With $A=0$, integrating (15) gives

$$Bt=\ell X+\frac X2\sqrt{\ell^2+4X^2}+\frac{\ell^2}{4}\operatorname{arsinh}\frac{2X}{\ell}. \tag{25}$$

At 7.6 Torr, $X=51.93$ µm makes the three terms about 294, 2701 and 29 µm², whose sum matches $Bt=0.84\times3600=3024$ µm². The depths after one hour are:

| $p$ (Torr) | equilibrium (µm) | slow dissociation (µm) | molecular path (µm) |
|---|---|---|---|
| 760 | 173.9 | 173.6 | 173.9 |
| 76 | 97.8 | 96.9 | 55.0 |
| 7.6 | 55.0 | 51.9 | 17.4 |

Slow dissociation reduces the depth by 5.6% at 7.6 Torr but by 0.2% at 760 Torr, relative to surface equilibrium. The exponent inferred from $X^2$ at the two end pressures is consequently 0.524, not 0.500. The table omits the nitrogen held in solution. Keeping it lowers both atomic depths at 760 Torr by about 0.9 µm, more than slow dissociation does there, and changes this exponent to 0.522.

Since $X\propto B^{1/2}$, a small relative change in $B$ changes the depth by half as much. Each of the other neglected effects then changes the depth by less than 1% for these inputs:

- **Dissolved nitrogen.** At 760 Torr $\rho=0.03$, and (22) lowers $B$ by 1.0%. The effect is smaller at lower pressures.
- **Titanium diffusion.** A front of speed $v=B/(2X)$ draws titanium from a depleted region ahead, where the deficit is $Ne^{-vz/D_{\rm Ti}}$ at distance $z$. Its integral, $ND_{\rm Ti}/v$, divided by $NX$, is $2D_{\rm Ti}/B$. With $D_{\rm Ti}=10^{-3}$ µm²/s this is 0.24% at 7.6 Torr.
- **Obstruction.** The precipitates fill 0.78% of the volume. Maxwell's estimate for isolated impermeable spheres lowers the diffusivity by 1.2%, equally at all three pressures. Thin plates of the same total volume would obstruct more.
- **Site filling.** With three interstitial sites per iron atom, $\theta=5\times10^{-5}$ at 760 Torr, so the correction in (5) is negligible.
- **Nitrogen at the front.** A rough TiN formation free energy of −2.4 eV and a titanium activity of $10^{-4}$ give $C_d/C^*\simeq10^{-6}$ at 7.6 Torr. This uses the bulk titanium activity; depletion of titanium at the front raises the ratio, roughly to $5\times10^{-5}$, and (11) still reduces to the square-root law.

The calculation also assumes a clean surface with low nitrogen coverage and a known dissociation probability. A surface film or adsorbed impurities can block dissociation, as can nitrogen itself if it segregates strongly enough to cover much of the surface. If $\alpha$ were $10^{-7}$, $\ell$ at 7.6 Torr would be 56.6 µm. Equation (25) then gives $X\simeq25.2$ µm, the terms being about 1426, 955 and 642 µm², so the depth would be less than half its equilibrium value. For $\alpha=10^{-8}$ equation (25) gives 141 µm at 760 Torr and 2.7 µm at 7.6 Torr, a steeper fall than on the molecular path, and at the lower pressure the front is then too slow for titanium diffusion to be neglected. The square-root result describes a real sample only where the depth is much larger than $\ell$. Precipitates may also hold more than one nitrogen atom per titanium atom; 10% more would raise $N$ by 10% and lower $B$ by 9%.

Iron can also be nitrided in mixtures of ammonia and hydrogen, to which (10) does not apply. If the surface equilibrium is NH₃ ⇌ N(dissolved) + (3/2)H₂, mass action gives $C^*\propto p_{\rm NH_3}/p_{\rm H_2}^{3/2}$. Raising the total pressure at fixed gas composition then lowers $C^*$, and with it $B$, as the inverse square root. The pressure exponent thus belongs to the equilibrium that supplies the dissolved species, and must be derived for the gas in use. The numerical output below gives the inputs and results in full.

## Computed values

```
TESTED PRESSURE EXPONENTS (dimensionless)
molecular solubility: 0.9996
molecular growth, thin/thick: 0.9999 / 0.9999
atomic solubility: 0.4990
atomic growth, thin/thick: 0.5000 / 0.5000
slow dissociation, thin/thick: 0.9995 / 0.5018
two species, p/px=0.01: exponent 0.5455
two species, p/px=1: exponent 0.7500
two species, p/px=100: exponent 0.9545
atomic flux share at p=px, surface/front: 0.360 / 0.704
EXAMPLE INPUTS (rough values)
temperature: 1100 K
N diffusivity: 140 um^2/s
Ti diffusivity: 1.0e-03 um^2/s
dissolved N per Fe at 760 Torr: 1.50e-04
Ti per Fe: 5.00e-03
Fe and TiN lattice constants: 0.290, 0.424 nm
N2 dissociation probability: 1.0e-06
TiN formation free energy: -2.40 eV
Ti activity: 1.0e-04
duration: 3600 s
EXAMPLE RESULTS
pressure: 760 Torr; dissolved N per Fe: 1.500e-04
  atomic B: 8.4000 um^2/s; ideal X: 173.90 um
  dissociation length: 0.566 um; corrected X: 173.61 um
  hypothetical molecular B: 8.4000 um^2/s; X: 173.90 um
pressure: 76 Torr; dissolved N per Fe: 4.743e-05
  atomic B: 2.6563 um^2/s; ideal X: 97.79 um
  dissociation length: 1.790 um; corrected X: 96.87 um
  hypothetical molecular B: 0.8400 um^2/s; X: 54.99 um
pressure: 7.6 Torr; dissolved N per Fe: 1.500e-05
  atomic B: 0.8400 um^2/s; ideal X: 54.99 um
  dissociation length: 5.660 um; corrected X: 51.93 um
  hypothetical molecular B: 0.0840 um^2/s; X: 17.39 um
atomic B at 760 Torr: 8.400e-08 cm^2/s
apparent exponent of X^2, slow dissociation: 0.5241
NEGLECTED EFFECTS
dissolved N / bound N at 760 Torr: 0.0300
B lowered by dissolved N, 760 Torr: 0.986 %
Ti drawn to front, 7.6 Torr: 0.238 %
TiN volume fraction: 0.781 %
diffusion obstruction by TiN: 1.167 %
interstitial site filling, 760 Torr: 5.00e-05
front/surface dissolved N, 7.6 Torr: 1.01e-06
```
